Bias-enhanced permittivity in paraelectrics with a negative quartic Landau coefficient

**Q:** I expect a bias to lower the permittivity of a paraelectric film, because polarization becomes harder to increase as it grows. Suppose that I measure a small-signal permittivity that rises with bias instead. Can a film with no spontaneous polarization do that?

**A:** It can, if its restoring force grows more slowly than in proportion to the polarization. Take a uniform film with one polar axis, normal to the electrodes. Let P be the polarization of the soft lattice mode along that axis and E the macroscopic field inside the film. In mean-field Landau theory, the part of the energy density that depends on P is

f = aP²/2 + bP⁴/4 + cP⁶/6 − EP, with a > 0 and c > 0.

The sign of b is left open for the moment. The state is found from ∂f/∂P = 0:

E = aP + bP³ + cP⁵.

The right-hand side is the restoring force, written as a field. Electrons and hard lattice modes add a linear background, so the displacement is

D = ε₀ε_b E + P.

A capacitance bridge adds a small ac field to the dc bias and measures dD/dE. The relative permittivity at that bias is therefore

ε_r = (1/ε₀) dD/dE = ε_b + χ, χ = (1/ε₀) dP/dE = 1/(ε₀k),

where k is the slope of the restoring force:

k = dE/dP = a + 3bP² + 5cP⁴.

This k is also ∂²f/∂P², the curvature of the energy well at the biased state. For small bias P ≈ E/a, and to order E²

k ≈ a + 3bE²/a².

With χ₀ = 1/(ε₀a) at zero field, the expansion 1/(1 + x) ≈ 1 − x gives

χ/χ₀ = a/k ≈ 1 − 3bE²/a³.

For b > 0 the permittivity falls, which is the behaviour you expected. For b < 0 it rises, because the bias holds the film at a place where its well is flatter than at the centre. From here on b < 0, and I write b = −|b|.

**Q:** Is that the same as saying that the soft mode softens under bias?

**A:** Yes, for the uniform mode at fixed field in the film, as long as P is the only coordinate that moves. Give the mode an inertia μ, so that μ d²P/dt² = −∂f/∂P, and displace P by a small δP from equilibrium. The force vanishes at equilibrium, which leaves

μ d²δP/dt² = −k δP, so ω² = k/μ.

The inertia does not depend on bias in this model. A smaller k therefore gives a lower frequency and a larger χ together, with χ ∝ 1/ω².

**Q:** Why not stop at the quartic term, if it already explains the rise?

**A:** Because the rise would then end in a runaway. With c = 0 the stiffness is k = a − 3|b|P², which vanishes at

P_r² = a/(3|b|).

The field needed to get there is

E_r = P_r(a − |b|P_r²) = P_r(a − a/3) = (2a/3)√(a/(3|b|)).

Above E_r the force has no equilibrium at positive P, and the polarization grows without limit. Even below E_r the state is only metastable, since −|b|P⁴/4 drives the energy to minus infinity at large P. The term cP⁶/6 with c > 0 closes the well again. It makes the restoring force stiffen at large P, and the permittivity must then come down.

**Q:** Where does it turn over, and how high does it get?

**A:** Write y = P², so that k is a quadratic in y, and complete the square:

k = a − 3|b|y + 5cy²
 = 5c[y − 3|b|/(10c)]² + a − 9b²/(20c).

The constant is right because 5c × [3|b|/(10c)]² = 9b²/(20c). The square is never negative, so the stiffness is smallest at

P*² = 3|b|/(10c), k* = a − 9b²/(20c).

Suppose first that k* > 0. Then k is positive at every P, so E rises steadily with P and each field has one equilibrium, a stable one. As E increases from zero, y increases, k falls until P = P*, and k rises afterwards. The permittivity thus has one maximum at positive field, and by symmetry another at the opposite field:

ε_max = ε_b + 1/{ε₀[a − 9b²/(20c)]}.

For the field, insert P*² into the equation of state:

E* = P*(a − |b|P*² + cP*⁴)
 = P*[a − 3b²/(10c) + 9b²/(100c)]
 = P*[a − 21b²/(100c)], with P* = √(3|b|/(10c)).

The permittivity comes back to its zero-field value when k = a again. That requires −3|b|y + 5cy² = 0 with y ≠ 0, so y = 3|b|/(5c) = 2P*² and P = √2 P*. Beyond that point the film shows the ordinary decrease below its zero-field value.

**Q:** Please put in numbers for a film that I might have in a capacitor.

**A:** I take an 8 nm film between metal electrodes, with round coefficients that put it roughly in the range of thin tetragonal ZrO₂:

a = 3.8×10⁹ V m/C, b = −2×10¹¹ V m⁵/C³, c = 10¹³ V m⁹/C⁵, ε_b = 5.

They are chosen values, not a fit to a measured film. The zero-field permittivity is

ε_r(0) = 5 + 1/(8.854×10⁻¹² × 3.8×10⁹) = 34.7.

The polarization at the maximum follows from

P*² = 3 × 2×10¹¹/(10 × 10¹³) = 0.006 C²/m⁴, P* = 0.0775 C/m² = 7.75 µC/cm².

Since b²/c = 4×10⁹ V m/C, the stiffness there is

k* = (3.8 − 0.45 × 4)×10⁹ = 2.0×10⁹ V m/C,

and the maximum permittivity is 5 + 56.5 = 61.5. The field is

E* = 0.0775 × (3.8 − 0.21 × 4)×10⁹ = 2.29×10⁸ V/m = 2.29 MV/cm,

which is 1.83 V across the film. As a test of the formulas, the lowest energy minimum was found numerically at each field and P(E) was differentiated. The largest permittivity appeared at 2.293 MV/cm, in agreement with E*.

At 1 MV/cm the E² law predicts that χ has risen by 10.9 % of its zero-field value. The full equation gives 12.5 %, and the difference comes from higher powers of E. The permittivity returns to 34.7 at 3.11 MV/cm. The mode frequency at the maximum is √(2.0/3.8) = 0.73 of its zero-field value. If c were zero, the well would be lost at 2.02 MV/cm, which is below E*. The sixth-order term is thus already essential before the maximum is reached.

**Q:** You assumed k* > 0. What do I see if a is smaller?

**A:** At a = 9b²/(20c) the stiffness just touches zero at P*, and the permittivity diverges there in mean-field theory. Below that value k is negative between two polarizations, the roots of 5cy² − 3|b|y + a = 0:

P±² = [3|b| ± √(9b² − 20ac)]/(10c).

States between P₋ and P₊ are unstable, so the film has to jump across them. This does not mean that it is ferroelectric at zero field. The unbiased energy is

f = P²(a/2 − |b|y/4 + cy²/6).

The bracket is positive for every y if its discriminant is negative:

b²/16 < 4(a/2)(c/6) = ac/3, or a > 3b²/(16c).

There are thus three regimes:

• a > 9b²/(20c): continuous response with a smooth maximum at E*.
• 3b²/(16c) < a < 9b²/(20c): paraelectric at zero field, with a first-order jump under bias.
• a < 3b²/(16c): a polar state has the lowest energy at zero field.

For the b and c above, the two boundaries are 1.8×10⁹ and 0.75×10⁹ V m/C. The list describes the equilibrium state. Setting E = 0 with P ≠ 0 gives a − |b|y + cy² = 0, which has two positive roots if a < b²/(4c), here 1.0×10⁹ V m/C. In the part of the middle regime below this value, a metastable polar state can therefore remain after the bias is removed.

**Q:** Where is the permittivity largest in the middle regime?

**A:** In equilibrium, the largest finite value is reached at the jump. Below the jump the film has P < P₋ < P*, where k falls as P grows, so the permittivity is still rising. Above it P > P₊ > P*, where k grows with P, so the permittivity is falling. The smooth maximum at P* lies inside the forbidden interval.

Keep b and c and lower a to 1.2×10⁹ V m/C. The two minima of f have equal energy at 0.299 MV/cm, and the equilibrium film jumps there. Its permittivity is 157 just below the jump and 77 just above it, so in this case the larger value is on the low-polarization side. The step in P itself is not counted in these figures.

A film swept upwards may stay on the low branch past 0.299 MV/cm, up to the stability limit E_up = 0.381 MV/cm, where P = P₋ and k = 0. Close to that limit, with δP = P₋ − P and k′ = dk/dP at P₋,

E_up − E ≈ |k′|δP²/2 and k ≈ |k′|δP = √[2|k′|(E_up − E)].

The permittivity of the metastable branch then diverges as (E_up − E)^(−1/2). On the way down the high branch can survive to 0.197 MV/cm. The gap between these two fields is the widest hysteresis that the uniform model allows. A real film may nucleate the new state earlier.

**Q:** What could make b negative in the first place?

**A:** One possible mechanism is a second coordinate that yields when the film polarizes. Call it w, with stiffness K > 0, and couple it to P²:

F = aP²/2 + b₀P⁴/4 + cP⁶/6 + Kw²/2 − gwP² − EP.

If w has time to relax, ∂F/∂w = 0 gives w = gP²/K. Inserting this value,

Kw²/2 − gwP² = g²P⁴/(2K) − g²P⁴/K = −g²P⁴/(2K) = −(2g²/K)P⁴/4.

The quartic coefficient that the film shows is therefore

b = b₀ − 2g²/K,

which can be negative although b₀ is positive. The coordinate might be a strain or a non-polar displacement of the oxygen ions. Which one matters in a given oxide is not settled by this argument.

**Q:** Would my measuring frequency then matter?

**A:** It could decide whether you see the rise. Suppose that w follows the slow dc bias but not the fast ac signal. The dc state is unchanged, but the ac stiffness is the second derivative of F at fixed w:

k_ac = a + 3b₀P² + 5cP⁴ − 2gw = a + (3b₀ − 2g²/K)P² + 5cP⁴.

When w follows the signal as well, the coefficient of P² is 3b = 3b₀ − 6g²/K. Choose b₀ = 2×10¹¹ and 2g²/K = 4×10¹¹ V m⁵/C³, which reproduces the b of the example. The coefficient is −6×10¹¹ with w following and +2×10¹¹ with w frozen. At a dc field of 1 MV/cm the permittivity is 38.4 in the first case and 33.4 in the second, against 34.7 at zero field in both. A missing rise at high frequency therefore does not prove that the static b is positive. High here means above the response frequency of w. A thickness strain of an 8 nm film resonates near 5×10¹¹ Hz and an oxygen displacement at several THz, so both follow a capacitance bridge, which then reads 38.4. The frozen value appears at bridge frequencies only if w is a much slower coordinate. The soft mode is affected in the same way: if w cannot follow at the mode frequency, k_ac replaces k in ω² = k/μ, and with these numbers the mode hardens under bias although the static permittivity rises.

**Q:** I want to use this in a gate stack. What does a thin SiO₂ layer under the film do?

**A:** It dilutes the effect and moves it to a higher voltage. Let the film have thickness d and the SiO₂ layer thickness t and permittivity κ = 3.9. With no charge at their interface, D is the same in both layers, and the voltage across them is

V = Ed + tD/(ε₀κ).

Differentiating with respect to D gives the inverse capacitance per area:

1/C = dV/dD = d/(ε₀ε_r) + t/(ε₀κ).

The second term does not depend on bias. The capacitance is therefore largest where ε_r is largest, at the same P* and the same film field as before. This is a size effect: at fixed t, thinning the film reduces d/ε_r while t/κ stays, so the relative change of C with bias shrinks.

For d = 8 nm and t = 0.8 nm, the two terms, multiplied by ε₀, are 0.230 and 0.205 nm at zero bias. At the maximum the first has dropped to 0.130 nm. The capacitance rises from 2.03 to 2.64 µF/cm², or by 30 %, while the permittivity of the film rises by 77 %. I have left out the capacitance of the semiconductor and the flat-band voltage.

**Q:** Can the SiO₂ layer stand that bias?

**A:** Not in this example. The displacement at the maximum is

D* = P* + ε₀ε_b E* = 7.746 + 1.015 = 8.761 µC/cm²,

so the field in the SiO₂ is

D*/(ε₀κ) = 0.0876/(8.854×10⁻¹² × 3.9) = 2.54×10⁹ V/m = 25.4 MV/cm.

A rough upper limit for a very thin SiO₂ layer is 15 MV/cm. The oxide drops 2.03 V, which with the 1.83 V of the film makes 3.86 V in total. Changing either thickness does not help, since the oxide field at the maximum depends on D* and κ alone. The charge would also be large, D*/e = 5.5×10¹³ elementary charges per cm².

If the bias stops where the oxide field is 15 MV/cm, the film permittivity has reached 45.5 and the stack capacitance 2.32 µF/cm², a gain of 14 % over zero bias. Part of the rise is thus accessible, but the maximum is not. Charge trapped at the interface would break the continuity of D and change this estimate. The capacitor with metal electrodes and no such layer is the better place to look for the maximum. Even there, the finite screening length of real electrodes adds a series term 1/C_i, which I have set to zero. If ε₀/C_i were 0.02 nm in total, the apparent maximum would drop from 61.5 to 53.3 and move to V/d = 2.54 MV/cm.

**Q:** How close is all this to a real ZrO₂ capacitor?

**A:** A zero-field permittivity in the thirties and a field of a few MV/cm are of the right rough size for thin tetragonal ZrO₂. Such films often show double hysteresis loops, however, which a smooth response cannot give. They resemble the jump regime, spread over many grains, more than the continuous one. The value 61.5 is therefore a property of the chosen coefficients and not a prediction for your film. Of the neglected effects that I have sized below for the continuous example, grain orientation and a shift of a change the result most, provided that the independently fluctuating regions are about 3 nm or larger.

Real films are usually polycrystalline. Let u be the cosine of the angle between a grain's polar axis and the applied field. The grain feels the component Eu, and its polarization contributes the fraction u along the field. If all columnar grains see the same E and do not interact, the soft-mode response is the average of u²χ(Eu) over orientations. For random axes its maximum is 1.62 times its zero-field value, against 1.90 for aligned grains, and it moves from 2.29 to 2.62 MV/cm. The absolute values fall as well: the zero-field soft-mode response is divided by three, so the permittivity runs from 14.9 to 21.1 instead of 34.7 to 61.5. This takes the response across the polar axis to be ε_b alone.

A shift of a, from temperature or strain, is amplified at the maximum because k* is a difference. Raising a by 10 % at fixed b and c adds 0.38×10⁹ to 2.0×10⁹ V m/C, or 19 %. The maximum permittivity drops from 61.5 to 52.5 and its field rises to 2.59 MV/cm.

The size of thermal fluctuations depends on the volume that is assumed to fluctuate as one. A Boltzmann average at 300 K over one uniformly polarized cube of side 3 nm gives a maximum of 59.2 at 2.27 MV/cm. Smaller independent cells fluctuate more: a side of 1.5 nm gives 50.6 at 2.11 MV/cm and a side of 1 nm gives 42.7 at 1.66 MV/cm. The model does not fix this size.

**Q:** And will the film itself survive 2.29 MV/cm without leaking?

**A:** That field is 0.57 of a rough breakdown field of 4 MV/cm, so there is some margin, though not a large one. For an assumed electrode barrier of 2 eV and a tunnelling mass of 0.3 electron masses, a semiclassical estimate of direct tunnelling at zero temperature, without the image force, gives 1 to 2×10⁻¹³ A/cm², the larger value when the trapezoidal shape of the barrier is kept in the prefactor. The image force from both electrodes, screened by ε_b, and a temperature of 300 K together raise it to about 10⁻¹¹ A/cm². Thermionic emission at 300 K is smaller still, about 10⁻²³ A/cm², even if the image force, screened by ε_b, is taken to lower the barrier by 0.26 eV. Neither figure predicts your leakage, because conduction through traps is left out and may be far larger.

**Q:** What should I plot to find out whether my film follows this picture?

**A:** First plot the small-signal permittivity against E² at low bias, at a frequency low enough for slow coordinates to follow. After ε_b is subtracted, the initial slope divided by χ₀ is −3b/a³, and a comes from χ₀ = 1/(ε₀a). Then find the soft-mode polarization at the maximum, P* = D − ε₀ε_b E, since the measured charge per area is D. It gives c = 3|b|/(10P*²). The height of the maximum is now fixed by a, b, c and ε_b, so it tests the model only if ε_b is known from elsewhere. In the example, assuming ε_b = 8 instead of 5 predicts 67.8 instead of 61.5, and taking D for P* predicts 80.4. A series capacitance at the electrodes largely escapes this test: with ε₀/C_i = 0.02 nm the predicted and measured heights still agree, but a comes out 10 % too large. These relations hold for a uniform film with its polar axis along the field. If the grain axes are random, they return wrong coefficients, and the measured curve should be fitted with the orientation average instead. Sweep in both directions: hysteresis that persists in slow sweeps would speak against the continuous regime, although trapped charge can also cause it. The numerical output lists the values for the example.

Calculated quantities

```
a: 3.8e+09 V m/C
b: -2e+11 V m^5/C^3
c: 1e+13 V m^9/C^5
Background permittivity: 5
Film thickness: 8 nm
Continuous response needs a above: 1.8e+09 V m/C
Zero-field paraelectric needs a above: 7.5e+08 V m/C
Stiffness at maximum: 2e+09 V m/C
Zero-field permittivity: 34.72
Maximum permittivity: 61.47
Polarization at maximum: 7.746 uC/cm2
Field at maximum, formula: 2.293 MV/cm
Field at maximum, numerical: 2.293 MV/cm
Film voltage at maximum: 1.834 V
Susceptibility rise at 1 MV/cm, E^2 law: 10.93 %
Susceptibility rise at 1 MV/cm, full: 12.46 %
Field of return to zero-field permittivity: 3.111 MV/cm
Polarization at that return: 10.95 uC/cm2
Soft-mode frequency, maximum/zero field: 0.7255
Loss of well if c = 0, field: 2.016 MV/cm
Jump case, a: 1.2e+09 V m/C
Jump case, lower stability limit: 0.1974 MV/cm
Jump case, equilibrium jump field: 0.2986 MV/cm
Jump case, upper stability limit: 0.3813 MV/cm
Jump case, permittivity just below jump: 157.3
Jump case, permittivity just above jump: 77.34
Two-coordinate case, bare quartic b0: 2e+11 V m^5/C^3
Two-coordinate case, 2g^2/K: 4e+11 V m^5/C^3
Permittivity at 1 MV/cm, w follows ac: 38.42
Permittivity at 1 MV/cm, w frozen for ac: 33.39
SiO2 thickness: 0.8 nm
SiO2 permittivity: 3.9
Stack capacitance at zero bias: 2.033 uF/cm2
Stack capacitance at maximum: 2.641 uF/cm2
Stack voltage at maximum: 3.864 V
Displacement at maximum: 8.761 uC/cm2
Sheet charge at maximum: 5.468e+13 1/cm2
SiO2 field at maximum: 25.37 MV/cm
Assumed rough SiO2 field limit: 15 MV/cm
Film permittivity at SiO2 limit: 45.46
Stack capacitance at SiO2 limit: 2.323 uF/cm2
Assumed rough film breakdown field: 4 MV/cm
Field at maximum / film breakdown field: 0.5732
Assumed electrode barrier: 2 eV
Assumed tunnelling mass: 0.3 electron masses
Tunnelling current at maximum: 1.1e-13 A/cm2
Thermionic current at maximum, 300 K: 1.7e-23 A/cm2
Thermal cell side: 3 nm
Thermal cell, maximum permittivity: 59.18
Thermal cell, field at maximum: 2.265 MV/cm
Aligned grains, susceptibility max/zero field: 1.9
Random grains, susceptibility max/zero field: 1.623
Random grains, field at maximum: 2.616 MV/cm
a raised 10 %, maximum permittivity: 52.45
a raised 10 %, field at maximum: 2.587 MV/cm
```
